# How many conditions make two Kramers doublets cross: test program

```python
"""Crossing of two Kramers doublets: number of real conditions (codimension).

Result under test: for an odd number of electrons, two Kramers doublets meet
only if 5 real functions vanish; 3 with a mirror plane (Cs); 2 without
spin-orbit coupling (same spatial symmetry), 1 for an A'/A'' pair.
The two-doublet block is [[h0+D, V], [V^+, h0-D]], V = w + i a.sigma,
with gap 2*sqrt(D^2 + w^2 + |a|^2).
Worked case: p electron, H = A + (zeta/hbar^2) l.s, A a traceless real
symmetric 3x3 field with five components q, |q|^2 = tr A^2. Energies in eV.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12)
one2 = np.eye(2)
sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]

# --- Dirac operator: time reversal and reflection, in momentum space ---
beta_matrix = np.kron(sigma[2], one2)
alpha_matrices = [np.kron(sigma[0], s) for s in sigma]


def dirac(p):
    return sum(pk * ak for pk, ak in zip(p, alpha_matrices)) + beta_matrix


p_test = np.array([0.3, -0.7, 1.1])
Y_dirac = np.kron(one2, -1j * sigma[1])
S_dirac = -1j * beta_matrix @ np.kron(one2, sigma[2])
assert np.allclose(Y_dirac @ dirac(p_test).conj() @ Y_dirac.conj().T,
                   dirac(-p_test))
assert np.allclose(S_dirac @ dirac(p_test) @ S_dirac.conj().T,
                   dirac(p_test * np.array([1, 1, -1])))
assert np.allclose(Y_dirac @ Y_dirac.conj(), -np.eye(4))
assert np.allclose(S_dirac @ S_dirac, -np.eye(4))
assert np.allclose(Y_dirac @ S_dirac.conj(), S_dirac @ Y_dirac)

# --- Random eight-state Hamiltonians with prescribed symmetry ---
Y = np.kron(np.eye(4), -1j * sigma[1])
H_levels = np.kron(np.diag([0.0, 0.0, 2.0, -2.0]), one2)
mistuning = 1e-3


def random_hamiltonian(parity, spin_free):
    X = rng.normal(size=(8, 8)) + 1j * rng.normal(size=(8, 8))
    X = (X + X.conj().T) / 2
    if spin_free:
        spins = [np.kron(np.eye(4), s) for s in sigma]
        X = (X + sum(s @ X @ s for s in spins)) / 4
    X = (X + Y @ X.conj() @ Y.conj().T) / 2
    if parity is not None:
        R = np.kron(np.diag(parity), -1j * sigma[2])
        X = (X + R @ X @ R.conj().T) / 2
    return X


def effective_block(H):
    """Exact 4x4 Hamiltonian of the two middle doublets."""
    vectors = np.linalg.eigh(H)[1][:, 2:6]
    projected = vectors @ vectors.conj().T[:, :4]
    s, u = np.linalg.eigh(projected[:4])
    U = projected @ (u / np.sqrt(s)) @ u.conj().T
    return U.conj().T @ H @ U


def middle_gap(H):
    E = np.linalg.eigvalsh(H)
    return E[4] - E[3]


def splitting_vector(H):
    """All real and imaginary entries of the traceless 4x4 block."""
    G = effective_block(H)
    G = G - np.trace(G) / 4 * np.eye(4)
    return np.concatenate([G.real.ravel(), G.imag.ravel()])


def combine(H_start, directions, x):
    return H_start + sum(xi * M for xi, M in zip(x, directions))


def derivative(H, directions, step=1e-4):
    return np.array([(splitting_vector(H + step * M)
                      - splitting_vector(H - step * M)) / (2 * step)
                     for M in directions]).T


def minimize_splitting(H_start, directions):
    x = np.zeros(len(directions))
    if len(directions) == 0:
        return H_start
    for _ in range(15):
        H = combine(H_start, directions, x)
        J = derivative(H, directions)
        x = x - np.linalg.lstsq(J, splitting_vector(H), rcond=None)[0]
    return combine(H_start, directions, x)


cases = [
    ("SOC, no symmetry", None, False, 5, {"D", "w", "ax", "ay", "az"}),
    ("SOC, Cs, A'/A'", [1, 1, 1, -1], False, 3, {"D", "w", "az"}),
    ("SOC, Cs, A'/A''", [1, -1, 1, -1], False, 3, {"D", "ax", "ay"}),
    ("no SOC, no symmetry", None, True, 2, {"D", "w"}),
    ("no SOC, Cs, A'/A''", [1, -1, 1, -1], True, 1, {"D"}),
]
print("Random model: levels -2, 0, 0, 2 eV; mistuning factor", mistuning)
print("k = measured rank; smallest gap with k-1 and with k parameters")
measured = {}
for name, parity, spin_free, expected, allowed in cases:
    # block formula against the spectrum of the full matrix
    H = H_levels + 0.1 * random_hamiltonian(parity, spin_free)
    G = effective_block(H)
    V = G[:2, 2:]
    parts = {"D": (G[0, 0] - G[2, 2]).real / 2, "w": np.trace(V).real / 2}
    for label, s in zip(("ax", "ay", "az"), sigma):
        parts[label] = np.trace(V @ s).imag / 2
    norm = np.sqrt(sum(value**2 for value in parts.values()))
    assert abs(2 * norm - middle_gap(H)) < 1e-11
    assert {key for key, val in parts.items() if abs(val) > 1e-9} == allowed
    # count the conditions without using the block formula
    H_start = H_levels + mistuning * random_hamiltonian(parity, spin_free)
    directions = [random_hamiltonian(parity, spin_free) for _ in range(8)]
    H_closed = minimize_splitting(H_start, directions[:expected])
    H_open = minimize_splitting(H_start, directions[:expected - 1])
    singular = np.linalg.svd(derivative(H_closed, directions))[1]
    rank = int(np.sum(singular > 1e-6 * singular[0]))
    gap_closed, gap_open = abs(middle_gap(H_closed)), middle_gap(H_open)
    assert rank == expected
    assert gap_closed < 1e-10
    assert gap_open > 1e-6
    measured[name] = rank
    print(f"  {name:20s} k = {rank}: {gap_open:.2e} eV, "
          f"closed below 1e-10 eV: {gap_closed < 1e-10}")

k_general = measured["SOC, no symmetry"]
k_mirror = measured["SOC, Cs, A'/A'"]
k_spin_free = measured["no SOC, no symmetry"]
print("Seam dimension = coordinates - conditions")
print("  3 atoms, no SOC (same symmetry):", 3 * 3 - 6 - k_spin_free)
print("  3 atoms, SOC, bent (planar)    :", 2 * 3 - 3 - k_mirror)
print("  4 atoms, SOC, nonplanar        :", 3 * 4 - 6 - k_general)
print("  4 atoms, SOC, inside planar set:", 2 * 4 - 3 - k_mirror)

# --- p electron in a quadrupolar field ---
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[j, i, k] = 1, -1
l_dot_s = sum(np.kron(-1j * levi[k], sigma[k]) for k in range(3)) / 2


def field(q):
    """Components: x2-y2, z2, xy, xz, yz (orthonormal matrices)."""
    a, b, xy, xz, yz = np.asarray(q) / np.sqrt(2)
    b = b / np.sqrt(3)
    return np.array([[a - b, xy, xz], [xy, -a - b, yz], [xz, yz, 2 * b]])


def doublets(A, zeta):
    E = np.linalg.eigvalsh(np.kron(A, one2) + zeta * l_dot_s)
    assert np.allclose(E[::2], E[1::2], atol=1e-12)
    return E[::2]


def discriminant(E):
    return ((E[0] - E[1]) * (E[0] - E[2]) * (E[1] - E[2]))**2


def discriminant_bound(q_norm, zeta):
    a, b = zeta / 2, q_norm / np.sqrt(6)
    return 108 * a**2 * b**2 * (3 * a**2 - 2 * a * b + 3 * b**2)


zeta = 0.20
for _ in range(1000):
    q = rng.normal(size=5) * rng.uniform(0.01, 0.5)
    A, q_norm = field(q), np.linalg.norm(q)
    assert np.isclose(np.trace(A @ A), q_norm**2)
    E = doublets(A, zeta)
    cubic = (E**3 - (q_norm**2 / 2 + 3 * zeta**2 / 4) * E
             + zeta**3 / 4 - np.linalg.det(A))
    assert np.max(np.abs(cubic)) < 1e-12 * (1 + q_norm)**3
    assert discriminant(E) >= discriminant_bound(q_norm, zeta) * (1 - 1e-8)
    weak = 1e-4 * q / q_norm
    E_weak = doublets(field(weak), zeta)
    assert abs((E_weak[2] - E_weak[1]) / (np.sqrt(2 / 3) * 1e-4) - 1) < 2e-3

q = np.array([0.010, 0.020, 0.015, 0.008, 0.012])
A = field(q)
E = doublets(A, zeta)
gap = E[2] - E[1]
first_order = np.sqrt(2 / 3) * np.linalg.norm(q)
to_wavenumber = const.e / (const.h * const.c) / 100
print(f"p electron: zeta = {zeta:.2f} eV")
print("  free-atom doublets (eV):", np.round(doublets(0 * A, zeta), 6))
print("  q(x2-y2, z2, xy, xz, yz) (eV):", q)
print(f"  |q| = {np.linalg.norm(q):.6f} eV, det A = {np.linalg.det(A):.4e} eV^3")
print("  doublets in the field (eV):", np.round(E, 6))
print(f"  upper gap = {gap:.6f} eV = {gap * to_wavenumber:.2f} cm^-1")
print(f"  weak-field gap sqrt(2/3)|q| = {first_order:.6f} eV")
print(f"  discriminant = {discriminant(E):.4e} eV^6, lower bound = "
      f"{discriminant_bound(np.linalg.norm(q), zeta):.4e} eV^6")

print("Upper gap as components are removed in turn:")
remaining = q.copy()
names = ["x2-y2", "z2", "xy", "xz", "yz"]
for index in (3, 4, 2, 0, 1):
    remaining[index] = 0
    E_now = doublets(field(remaining), zeta)
    gap_now = abs(E_now[2] - E_now[1])
    if np.any(remaining):
        assert gap_now > 1e-3
    else:
        assert gap_now < 1e-14
    print(f"  {names[index]:5s} removed: {gap_now:.6f} eV")
only_odd = np.array([0, 0, 0, q[3], q[4]])
E_odd = doublets(field(only_odd), zeta)
assert E_odd[2] - E_odd[1] > 1e-3
print(f"  only xz and yz present: {E_odd[2] - E_odd[1]:.6f} eV")

# one reflection sector of a planar field holds one member of each doublet
planar = np.array([q[0], q[1], q[2], 0, 0])
H_planar = np.kron(field(planar), one2) + zeta * l_dot_s
reflection = np.diag(np.kron(np.diag([1, 1, -1]), -1j * sigma[2]))
plus, minus = np.where(reflection.imag > 0)[0], np.where(reflection.imag < 0)[0]
assert np.allclose(H_planar[np.ix_(plus, minus)], 0)
E_sector = np.linalg.eigvalsh(H_planar[np.ix_(plus, plus)])
assert np.allclose(E_sector, doublets(field(planar), zeta), atol=1e-12)
print("Field even under z -> -z, levels of sector +i (eV):",
      np.round(E_sector, 6))

# a uniaxial field: crossing without spin-orbit coupling, none with it
axis = np.array([1.0, 2.0, 2.0]) / 3
strength = -0.06
A_axial = strength * (np.outer(axis, axis) - np.eye(3) / 3)
E_free, E_soc = doublets(A_axial, 0.0), doublets(A_axial, zeta)
axial_norm = np.sqrt(np.trace(A_axial @ A_axial))
assert min(np.diff(E_free)) < 1e-14 and min(np.diff(E_soc)) > 1e-3
assert np.isclose(discriminant(E_soc), discriminant_bound(axial_norm, zeta),
                  rtol=1e-8)
print(f"Uniaxial field g(nn - 1/3), g = {strength:.2f} eV, n = (1,2,2)/3")
print("  field matrix (meV):", np.round(1000 * A_axial, 3).tolist())
print("  doublets, zeta = 0 (eV):", np.round(E_free, 6))
print(f"  doublets, zeta = {zeta:.2f} eV (eV):", np.round(E_soc, 6))
print(f"  smallest gap: {abs(min(np.diff(E_free))):.6f} eV without SOC, "
      f"{min(np.diff(E_soc)):.6f} eV with SOC")
print("checks complete")
```

Printed output:

```
Random model: levels -2, 0, 0, 2 eV; mistuning factor 0.001
k = measured rank; smallest gap with k-1 and with k parameters
  SOC, no symmetry     k = 5: 2.71e-04 eV, closed below 1e-10 eV: True
  SOC, Cs, A'/A'       k = 3: 1.65e-04 eV, closed below 1e-10 eV: True
  SOC, Cs, A'/A''      k = 3: 1.50e-03 eV, closed below 1e-10 eV: True
  no SOC, no symmetry  k = 2: 1.64e-04 eV, closed below 1e-10 eV: True
  no SOC, Cs, A'/A''   k = 1: 3.10e-04 eV, closed below 1e-10 eV: True
Seam dimension = coordinates - conditions
  3 atoms, no SOC (same symmetry): 1
  3 atoms, SOC, bent (planar)    : 0
  4 atoms, SOC, nonplanar        : 1
  4 atoms, SOC, inside planar set: 2
p electron: zeta = 0.20 eV
  free-atom doublets (eV): [-0.2  0.1  0.1]
  q(x2-y2, z2, xy, xz, yz) (eV): [0.01  0.02  0.015 0.008 0.012]
  |q| = 0.030545 eV, det A = 1.9596e-08 eV^3
  doublets in the field (eV): [-0.201035  0.088055  0.112979]
  upper gap = 0.024924 eV = 201.02 cm^-1
  weak-field gap sqrt(2/3)|q| = 0.024940 eV
  discriminant = 5.1191e-06 eV^6, lower bound = 4.6977e-06 eV^6
Upper gap as components are removed in turn:
  xz    removed: 0.023636 eV
  yz    removed: 0.021491 eV
  xy    removed: 0.018348 eV
  x2-y2 removed: 0.016762 eV
  z2    removed: 0.000000 eV
  only xz and yz present: 0.011773 eV
Field even under z -> -z, levels of sector +i (eV): [-0.200822  0.089665  0.111157]
Uniaxial field g(nn - 1/3), g = -0.06 eV, n = (1,2,2)/3
  field matrix (meV): [[13.333, -13.333, -13.333], [-13.333, -6.667, -26.667], [-13.333, -26.667, -6.667]]
  doublets, zeta = 0 (eV): [-0.04  0.02  0.02]
  doublets, zeta = 0.20 eV (eV): [-0.202829  0.082829  0.12    ]
  smallest gap: 0.000000 eV without SOC, 0.037171 eV with SOC
checks complete
```
